# Why the electron's intrinsic parity is not measurably plus one: a program that tests the result

```python
"""
Result under test: with P psi(x) P^-1 = eta gamma0 psi(-x), |eta| = 1, every eta
is a symmetry of charge-conserving, parity-even dynamics. The electron has parity
conj(eta), the positron -eta, and only their product -1 is fixed. A single
Majorana field without a degenerate partner requires eta = +i or -i.

Symbols: eta = exp(i theta); N = electrons minus positrons; C = charge conjugation
matrix; c = speed of light in atomic units; delta = N-breaking mass / electron mass;
phi = angle between the linear polarizations of two annihilation photons.
Fock-space energies are in hartree. Annihilation amplitudes use m = c = 1 and omit
the couplings. The Fock space keeps only a finite set of momenta.
"""
import numpy as np
from scipy.linalg import expm, block_diag
from scipy.constants import physical_constants, fine_structure

c = 1.0 / fine_structure
hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
rest_energy = c**2

pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
identity4 = np.eye(4, dtype=complex)
gamma0 = np.diag([1, 1, -1, -1]).astype(complex)
gamma = [np.kron(np.array([[0, 1], [-1, 0]]), s) for s in pauli]
gamma5 = 1j * gamma0 @ gamma[0] @ gamma[1] @ gamma[2]
alpha = [gamma0 @ g for g in gamma]
C = 1j * gamma[1] @ gamma0
for g in [gamma0] + gamma:
    assert np.allclose(C @ g @ np.linalg.inv(C), -g.T)


def dagger(matrix):
    return matrix.conj().T


def annihilators(number):
    """Anticommuting mode operators in the occupation-number basis."""
    lower = np.array([[0, 1], [0, 0]], complex)
    sign = np.diag([1, -1]).astype(complex)
    result = []
    for i in range(number):
        op = np.eye(1, dtype=complex)
        for j in range(number):
            factor = sign if j < i else lower if j == i else np.eye(2)
            op = np.kron(op, factor)
        result.append(op)
    return np.array(result)


def one_body(matrix, modes):
    right = np.einsum("ij,jxy->ixy", matrix, modes)
    return sum(dagger(modes[i]) @ right[i] for i in range(len(modes)))


def pairing(matrix, modes):
    right = np.einsum("ij,jxy->ixy", matrix, modes)
    half = sum(modes[i] @ right[i] for i in range(len(modes)))
    return half + dagger(half)


def parity_operator(theta, modes, exchange, vacuum):
    """Unitary operator generated by a one-body form, with P|vacuum>=|vacuum>."""
    involution = np.kron(exchange, gamma0)
    unit = np.eye(len(modes))
    generator = -theta * unit - np.pi / 2 * (unit - involution)
    operator = expm(1j * one_body(generator, modes))
    return operator / np.vdot(vacuum, operator @ vacuum)


def commutator_size(left, right):
    return np.linalg.norm(left @ right - right @ left) / np.linalg.norm(right)


def slash(vector):
    return vector[0] * gamma0 - sum(vector[i + 1] * gamma[i] for i in range(3))


def electron_spinor(momentum, spin):
    """Boosted rest spinor, m=c=1, norm u^dagger u = 2E."""
    energy = np.sqrt(1 + momentum @ momentum)
    four_momentum = np.r_[energy, momentum]
    return (slash(four_momentum) + identity4)[:, spin] / np.sqrt(energy + 1)


def positron_spinor(momentum, spin):
    return C @ gamma0.T @ electron_spinor(momentum, spin).conj()


# Free electrons and positrons at momenta +p and -p
p_over_mc = 0.5
momentum = np.array([0.0, 0.0, p_over_mc])
moving = annihilators(8)
exchange = np.array([[0, 1], [1, 0]])


def dirac_hamiltonian(k):
    return rest_energy * (sum(k[i] * alpha[i] for i in range(3)) + gamma0)


free = one_body(block_diag(dirac_hamiltonian(momentum),
                           dirac_hamiltonian(-momentum)), moving)
levels, vectors = np.linalg.eigh(free)
vacuum = vectors[:, 0]
moving_energy = levels[1] - levels[0]
assert np.isclose(moving_energy, rest_energy * np.sqrt(1 + p_over_mc**2))

create_electron, create_positron = {}, {}
for k_index, sign in enumerate([1, -1]):
    for spin in range(2):
        u = electron_spinor(sign * momentum, spin)
        v = positron_spinor(sign * momentum, spin)
        u, v = u / np.linalg.norm(u), v / np.linalg.norm(v)
        own = moving[4 * k_index:4 * k_index + 4]
        opposite = moving[4 * (1 - k_index):4 * (1 - k_index) + 4]
        create_electron[sign, spin] = sum(u[a] * dagger(own[a]) for a in range(4))
        create_positron[sign, spin] = sum(v[a].conj() * opposite[a]
                                          for a in range(4))
for create in list(create_electron.values()) + list(create_positron.values()):
    state = create @ vacuum
    assert np.isclose(np.linalg.norm(state), 1)
    assert np.linalg.norm(free @ state - (levels[0] + moving_energy) * state) \
        < 1e-9 * rest_energy
number = (sum(b @ dagger(b) for b in create_electron.values())
          - sum(d @ dagger(d) for d in create_positron.values()))

# Charge-conserving current-current interaction and a parity-violating control
transfer = np.array([[0, 1], [0, 0]])
density = one_body(np.kron(transfer, identity4), moving)
interaction = density @ dagger(density) + dagger(density) @ density
for i in range(2):
    current = one_body(np.kron(transfer, alpha[i]), moving)
    interaction -= current @ dagger(current) + dagger(current) @ current
coupling = 0.01
interacting = free + coupling * rest_energy * interaction
axial = one_body(np.kron(transfer, gamma5), moving)
violating = density @ dagger(axial) + dagger(density) @ axial
violating = violating + dagger(violating)
interacting_ground = np.linalg.eigh(interacting)[1][:, 0]
assert np.linalg.norm(number @ interacting_ground) < 1e-8

angles = [0, 40, 90, 180]
reference_parity = parity_operator(0.0, moving, exchange, vacuum)
parity_table, invariant_sizes, violating_sizes = [], [], []
for angle in angles:
    theta = np.deg2rad(angle)
    eta = np.exp(1j * theta)
    parity = parity_operator(theta, moving, exchange, vacuum)
    field_matrix = eta * np.kron(exchange, gamma0)
    for i in range(8):
        transformed = parity @ moving[i] @ dagger(parity)
        expected = np.einsum("j,jxy->xy", field_matrix[i], moving)
        assert np.allclose(transformed, expected, atol=1e-9)
    assert np.allclose(parity, reference_parity @ expm(-1j * theta * number),
                       atol=1e-9)
    assert np.linalg.norm(parity @ interacting_ground - interacting_ground) < 1e-8
    invariant_sizes.append(commutator_size(parity, interacting))
    violating_sizes.append(commutator_size(parity, violating))
    for spin in range(2):
        electron = np.vdot(create_electron[-1, spin] @ vacuum,
                           parity @ create_electron[1, spin] @ vacuum)
        positron = np.vdot(create_positron[-1, spin] @ vacuum,
                           parity @ create_positron[1, spin] @ vacuum)
        assert np.isclose(electron, eta.conjugate())
        assert np.isclose(positron, -eta)
        for other in range(2):
            start = create_electron[1, spin] @ create_positron[-1, other] @ vacuum
            end = create_electron[-1, spin] @ create_positron[1, other] @ vacuum
            pair = np.vdot(end, parity @ start)
            assert np.isclose(pair, -1)
    parity_table.append((angle, electron, positron, pair))
assert max(invariant_sizes) < 1e-9
assert min(violating_sizes) > 1

# Breaking N: which parity phases survive, and what are the masses?
delta = 0.1
rest = annihilators(4)
rest_free = one_body(rest_energy * gamma0, rest)
rest_vacuum = np.linalg.eigh(rest_free)[1][:, 0]
scan = list(range(0, 360, 15))


def allowed_phases(pair_matrix):
    hamiltonian = rest_free + delta * rest_energy / 2 * pairing(pair_matrix, rest)
    result = []
    for angle in scan:
        operator = parity_operator(np.deg2rad(angle), rest, np.eye(1), rest_vacuum)
        if commutator_size(operator, hamiltonian) < 1e-9:
            result.append(angle)
    return result


def particle_masses(pair_matrix):
    matrix = np.kron(exchange, pair_matrix)
    hamiltonian = free + delta * rest_energy / 2 * pairing(matrix, moving)
    values = np.linalg.eigvalsh(hamiltonian)
    energies = (values[1:9] - values[0]) / rest_energy
    return np.sqrt(energies**2 - p_over_mc**2)


scalar_phases = allowed_phases(C)
axial_phases = allowed_phases(C @ gamma5)
scalar_masses = particle_masses(C)
axial_masses = particle_masses(C @ gamma5)
assert scalar_phases == [90, 270]
assert axial_phases == [0, 180]
assert np.allclose(scalar_masses, [1 - delta] * 4 + [1 + delta] * 4, atol=1e-9)
assert np.allclose(axial_masses, np.sqrt(1 + delta**2), atol=1e-9)

# Self-conjugacy psi = B psi^*, tested directly on the transformed field
B = C @ gamma0.T
majorana_phases = []
for angle in scan:
    transform = np.exp(1j * np.deg2rad(angle)) * gamma0
    if np.linalg.norm(transform @ B - B @ transform.conj()) < 1e-10:
        majorana_phases.append(angle)
assert majorana_phases == [90, 270]

rest_majorana = rest_free + delta * rest_energy / 2 * pairing(C, rest)
majorana_vectors = np.linalg.eigh(rest_majorana)[1]
majorana_parities = []
for angle in majorana_phases:
    operator = parity_operator(np.deg2rad(angle), rest, np.eye(1),
                               majorana_vectors[:, 0])
    particles = majorana_vectors[:, 1:5]
    block = dagger(particles) @ operator @ particles
    expected = np.exp(-1j * np.deg2rad(angle))
    assert np.allclose(block, expected * np.eye(4), atol=1e-9)
    assert np.allclose(operator @ operator @ particles, -particles, atol=1e-9)
    majorana_parities.append(block[0, 0])


# Tree-level annihilation into two photons, for all electron and positron spins
def annihilation_matrix(p, polarization1, polarization2):
    energy = np.sqrt(1 + p @ p)
    electron_p = np.r_[energy, p]
    photon1 = energy * np.array([1.0, 0, 0, 1])
    photon2 = energy * np.array([1.0, 0, 0, -1])
    e1, e2 = slash(np.r_[0, polarization1]), slash(np.r_[0, polarization2])
    vertex = np.zeros((4, 4), complex)
    for photon, first, second in [(photon1, e1, e2), (photon2, e2, e1)]:
        q = electron_p - photon
        denominator = q[0]**2 - q[1:] @ q[1:] - 1
        vertex += second @ (slash(q) + identity4) @ first / denominator
    return np.array([[positron_spinor(-p, t).conj() @ gamma0 @ vertex
                      @ electron_spinor(p, s) for t in range(2)]
                     for s in range(2)])


singlet = 1j * pauli[1] / np.sqrt(2)
small_p = 1e-3
photon_table = []
for phi in [0, 30, 60, 90]:
    radians = np.deg2rad(phi)
    e1 = np.array([1.0, 0, 0])
    e2 = np.array([np.cos(radians), np.sin(radians), 0])
    matrix = annihilation_matrix(np.zeros(3), e1, e2)
    assert np.allclose(matrix, -matrix.T, atol=1e-12)
    s_wave = abs(np.sum(singlet * matrix))**2
    assert np.isclose(s_wave, 8 * np.sin(radians)**2, atol=1e-12)
    p_amplitude = 0
    for axis in range(3):
        triplet = pauli[axis] @ (1j * pauli[1])
        for sign in [1, -1]:
            p = np.zeros(3)
            p[axis] = sign * small_p
            p_amplitude += sign * np.sum(
                triplet * annihilation_matrix(p, e1, e2)) / (6 * small_p)
    photon_table.append([phi, s_wave, abs(p_amplitude)**2])
p_wave_maximum = photon_table[0][2]
assert p_wave_maximum > 1e-3
for row in photon_table:
    row[2] /= p_wave_maximum
    assert np.isclose(row[2], np.cos(np.deg2rad(row[0]))**2, atol=1e-5)


def show(value):
    real, imaginary = round(value.real, 4) + 0.0, round(value.imag, 4) + 0.0
    return f"{real:+.4f}{imaginary:+.4f}i"


rest_ev = rest_energy * hartree_ev
print(f"speed of light = {c:.6f} atomic units")
print(f"electron rest energy = {rest_ev:.2f} eV")
print(f"model cp / rest energy = {p_over_mc:.2f} (dimensionless)")
print(f"model cp = {p_over_mc * rest_ev:.2f} eV")
print(f"energy of each moving particle = {moving_energy * hartree_ev:.2f} eV")
print(f"interaction strength / rest energy = {coupling:.2f} (dimensionless)")
print("parities (dimensionless): theta in degrees, electron, positron, pair")
for angle, electron, positron, pair in parity_table:
    print(f"  {angle:3d}  {show(electron)}  {show(positron)}  {show(pair)}")
print(f"largest relative commutator, QED-like = {max(invariant_sizes):.1e}")
print(f"smallest relative commutator, violating = {min(violating_sizes):.4f}")
print(f"photon energy, pair at rest = {rest_ev:.2f} eV")
print(f"photon wavelength = {2 * np.pi / c * bohr_angstrom:.7f} angstrom")
print("photon correlation (dimensionless): phi in degrees,")
print("  S-wave singlet squared amplitude, P-wave J=0 relative rate")
for phi, s_wave, p_wave in photon_table:
    print(f"  {phi:2d}  {s_wave:.4f}  {p_wave:.4f}")
print(f"model delta = {delta:.2f} electron masses")
print(f"phases allowed by Majorana condition = {majorana_phases} degrees")
print(f"phases allowed by C pairing = {scalar_phases} degrees")
print(f"phases allowed by C gamma5 pairing = {axial_phases} degrees")
for angle, value in zip(majorana_phases, majorana_parities):
    print(f"Majorana particle parity at {angle} degrees = {show(value)}")
print(f"C pairing, lower rest energy = {scalar_masses[0] * rest_ev:.2f} eV")
print(f"C pairing, upper rest energy = {scalar_masses[-1] * rest_ev:.2f} eV")
print(f"C gamma5 pairing, lowest rest energy = {axial_masses[0] * rest_ev:.2f} eV")
print(f"C gamma5 pairing, highest rest energy = {axial_masses[-1] * rest_ev:.2f} eV")
print("all tests passed")
```

Running it gives:

```
speed of light = 137.035999 atomic units
electron rest energy = 510998.95 eV
model cp / rest energy = 0.50 (dimensionless)
model cp = 255499.48 eV
energy of each moving particle = 571314.20 eV
interaction strength / rest energy = 0.01 (dimensionless)
parities (dimensionless): theta in degrees, electron, positron, pair
    0  +1.0000+0.0000i  -1.0000+0.0000i  -1.0000+0.0000i
   40  +0.7660-0.6428i  -0.7660-0.6428i  -1.0000+0.0000i
   90  +0.0000-1.0000i  +0.0000-1.0000i  -1.0000+0.0000i
  180  -1.0000+0.0000i  +1.0000+0.0000i  -1.0000+0.0000i
largest relative commutator, QED-like = 1.3e-15
smallest relative commutator, violating = 2.0000
photon energy, pair at rest = 510998.95 eV
photon wavelength = 0.0242631 angstrom
photon correlation (dimensionless): phi in degrees,
  S-wave singlet squared amplitude, P-wave J=0 relative rate
   0  0.0000  1.0000
  30  2.0000  0.7500
  60  6.0000  0.2500
  90  8.0000  0.0000
model delta = 0.10 electron masses
phases allowed by Majorana condition = [90, 270] degrees
phases allowed by C pairing = [90, 270] degrees
phases allowed by C gamma5 pairing = [0, 180] degrees
Majorana particle parity at 90 degrees = +0.0000-1.0000i
Majorana particle parity at 270 degrees = +0.0000+1.0000i
C pairing, lower rest energy = 459899.06 eV
C pairing, upper rest energy = 562098.85 eV
C gamma5 pairing, lowest rest energy = 513547.59 eV
C gamma5 pairing, highest rest energy = 513547.59 eV
all tests passed
```
